# Singlet–triplet gap of a Hubbard dimer for Mo2Cl10: test program

```python
"""Singlet-triplet gap of a two-electron Hubbard dimer (model of Mo2Cl10).

Result under test: gap = E_triplet - E_singlet = (sqrt(U^2+16 t^2)-U)/2.
t: hopping, U: on-site repulsion, V: intersite repulsion, K: direct exchange,
J: Hund coupling, D: height of an empty orbital, zeta: spin-orbit coupling.
All energies are in eV unless a name says otherwise.
The reference side diagonalizes H in the full antisymmetric two-electron space.
One-electron index order: site, orbital, spin.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

PER_CM = sc.e / (sc.h * sc.c) / 100.0
KB = sc.k / sc.e
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def build(site_h, hop, U, J=0.0, V=0.0, K=0.0):
    """Return H, total S^2 and the list of occupied spin-orbital pairs."""
    m = hop.shape[0]
    n = 4 * m
    h = np.kron(np.eye(2), site_h) + np.kron(
        PAULI[0], np.kron(-hop, np.eye(2)))
    w = np.zeros((2 * m,) * 4)
    for site in range(2):
        for a in range(m):
            for b in range(m):
                p, q = site * m + a, site * m + b
                if a == b:
                    w[p, p, p, p] = U
                else:
                    w[p, q, p, q] = U - 2 * J
                    w[p, q, q, p] = J
                    w[p, p, q, q] = J
    if V != 0 or K != 0:
        assert m == 1
        for p, q in ((0, 1), (1, 0)):
            w[p, q, p, q] = V
            w[p, q, q, p] = K
            w[p, p, q, q] = K
    one = np.eye(2)
    v = np.einsum('pqrs,ac,bd->paqbrcsd', w, one, one).reshape(n*n, n*n)
    ident = np.eye(n)
    pairs = list(combinations(range(n), 2))
    anti = np.zeros((n * n, len(pairs)))
    for col, (i, j) in enumerate(pairs):
        anti[i * n + j, col] = 1 / np.sqrt(2)
        anti[j * n + i, col] = -1 / np.sqrt(2)
    full = np.kron(h, ident) + np.kron(ident, h) + v
    s2 = np.zeros((n * n, n * n), complex)
    for sigma in PAULI:
        s = np.kron(np.eye(2 * m), sigma / 2)
        total = np.kron(s, ident) + np.kron(ident, s)
        s2 += total @ total
    return anti.T @ full @ anti, anti.T @ s2 @ anti, pairs


def lowest_by_spin(H, S2):
    """Lowest singlet and triplet; a penalty removes the other spin."""
    penalty = 10.0
    singlet = np.linalg.eigvalsh(H + penalty * S2)[0]
    triplet = np.linalg.eigvalsh(
        H + penalty * (2 * np.eye(len(H)) - S2))[0]
    return singlet, triplet


def numeric_gap(*args, **kwargs):
    H, S2, _ = build(*args, **kwargs)
    singlet, triplet = lowest_by_spin(H, S2)
    return triplet - singlet


def gap_formula(t, U):
    return (np.sqrt(U * U + 16 * t * t) - U) / 2


t, U, T = 0.05, 3.0, 370.0
zero_site = np.zeros((2, 2))

# Whole spectrum, in weak, intermediate and strong coupling.
for tt, uu in ((t, U), (0.7, 1.3), (1.0, 0.2)):
    H, S2, _ = build(zero_site, np.array([[tt]]), uu)
    root = np.sqrt(uu**2 + 16 * tt**2)
    expected = np.sort([0, 0, 0, uu, (uu - root) / 2, (uu + root) / 2])
    assert np.allclose(np.linalg.eigvalsh(H), expected, atol=1e-11)
    es, et = lowest_by_spin(H, S2)
    assert abs(et) < 1e-11 and abs(es - (uu - root) / 2) < 1e-11

H, S2, pairs = build(zero_site, np.array([[t]]), U)
E_s, E_t = lowest_by_spin(H, S2)
gap = E_t - E_s
leading = 4 * t * t / U
series = leading * (1 - 4 * t * t / U**2)
assert abs(series / gap - 1) < 1e-5
assert round(gap * PER_CM) == 27

# Ionic weight and thermal triplet fraction from the eigenvectors.
levels, vectors = np.linalg.eigh(H)
ionic = sum(abs(vectors[k, 0])**2 for k, (i, j) in enumerate(pairs)
            if i // 2 == j // 2)
g = gap_formula(t, U)
assert abs(ionic - g**2 / (g**2 + 4 * t**2)) < 1e-10
boltz = np.exp(-(levels - levels[0]) / (KB * T))
rho = (vectors * boltz) @ vectors.conj().T / boltz.sum()
triplet_fraction = np.trace(rho @ S2).real / 2
assert abs(triplet_fraction - 3 / (3 + np.exp(g / (KB * T)))) < 1e-10

# Intersite repulsion and direct exchange.
V = 0.5
gap_V = numeric_gap(zero_site, np.array([[t]]), U, V=V)
assert abs(gap_V - gap_formula(t, U - V)) < 1e-10
K_flip = brentq(lambda k: numeric_gap(
    zero_site, np.array([[t]]), U, K=k), 1e-5, 0.01)
assert abs(K_flip - g / 2) < 1e-9

# Cross hopping to an empty upper orbital, with Hund coupling.
J, D_upper, t_cross = 0.4, 2.5, 0.1
upper_site = np.kron(np.diag([0.0, D_upper]), np.eye(2))


def cross_gap(tc):
    return numeric_gap(upper_site, np.array([[t, tc], [tc, 0.0]]), U, J=J)


hund_factor = 2 * (1 / (U - 3*J + D_upper) - 1 / (U - J + D_upper))
gap_cross = cross_gap(t_cross)
# Tolerances allow for pair hopping and fourth-order hopping.
assert abs(gap_cross / (g - hund_factor * t_cross**2) - 1) < 0.03
t_flip = brentq(cross_gap, 0.1, 0.4)
assert abs(t_flip / np.sqrt(g / hund_factor) - 1) < 0.05

# Near-degenerate second t2g orbital with equal, diagonal hopping.


def degenerate_gap(d):
    site = np.kron(np.diag([0.0, d]), np.eye(2))
    return numeric_gap(site, t * np.eye(2), U, J=J)


D_flip = brentq(degenerate_gap, 1e-4, 0.02)
difference = 4*t*t * (1 / (U - 3*J) - U / (U*U - J*J))
mixing = 4*t*t * J / (U*U - J*J)
D_flip_formula = np.sqrt(difference**2 - mixing**2)
assert abs(D_flip / D_flip_formula - 1) < 0.03
assert degenerate_gap(D_flip / 2) < 0 < degenerate_gap(2 * D_flip)

# Spin-orbit coupling in three t2g orbitals; the last orbital hops.
zeta, D_t2g = 0.1, 0.3
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
soc_site = np.kron(np.diag([D_t2g, D_t2g, 0.0]), np.eye(2)).astype(complex)
for k in range(3):
    soc_site += zeta * np.kron(1j * eps[k], PAULI[k] / 2)


def soc_levels(hund):
    ham = build(soc_site, np.diag([0.0, 0.0, t]), U, J=hund)[0]
    e = np.linalg.eigvalsh(ham)[:4]
    return e[1:].mean() - e[0], e[3] - e[1]


theta = 0.5 * np.arctan2(np.sqrt(2) * zeta, D_t2g + zeta / 2)
weight = np.cos(theta)**2
soc_gap_no_hund, _ = soc_levels(0.0)
# One percent covers the fourth-order terms left out of the formula.
assert abs(soc_gap_no_hund / (4*t*t*weight**2 / U) - 1) < 0.01
soc_gap, soc_split = soc_levels(J)
assert soc_gap > soc_split > 0


def show(label, value, unit, fmt='.4f'):
    print(f'{label}: {value:{fmt}} {unit}')


show('Hopping t', t, 'eV', '.3f')
show('On-site repulsion U', U, 'eV', '.2f')
show('Conversion of 1 eV', PER_CM, 'cm^-1', '.3f')
show('Square root sqrt(U^2+16t^2)', np.sqrt(U*U + 16*t*t), 'eV', '.7f')
show('Singlet energy', E_s * 1e3, 'meV')
show('Triplet energy', abs(round(E_t * 1e3, 9)), 'meV')
show('Upper even singlet energy', levels[-1], 'eV', '.6f')
show('Exact model gap', gap * 1e3, 'meV')
show('Exact model gap', gap * PER_CM, 'cm^-1', '.3f')
show('Approximate gap 4t^2/U', leading * 1e3, 'meV')
show('Approximate gap 4t^2/U', leading * PER_CM, 'cm^-1', '.3f')
show('Excess of approximation', 100 * (leading / gap - 1), '%', '.3f')
show('Ionic weight of singlet', 100 * ionic, '%', '.4f')
for other_t in (0.04, 0.06):
    other_gap = numeric_gap(zero_site, np.array([[other_t]]), U)
    show(f'Gap for t = {other_t:.2f} eV', other_gap*PER_CM, 'cm^-1', '.2f')
show('Rough source temperature', T, 'K', '.0f')
show('Thermal energy kT', KB * T * PER_CM, 'cm^-1', '.1f')
show('Triplet fraction', 100 * triplet_fraction, '%', '.2f')
show('Rough intersite repulsion V', V, 'eV', '.2f')
show('Gap with V', gap_V * PER_CM, 'cm^-1', '.2f')
show('Direct exchange K at reversal', K_flip * 1e3, 'meV')
show('Rough Hund coupling J', J, 'eV', '.2f')
show('Rough upper-orbital height D', D_upper, 'eV', '.2f')
show("Rough cross hopping t'", t_cross, 'eV', '.2f')
show('Gap with cross hopping', gap_cross * PER_CM, 'cm^-1', '.2f')
show("Cross hopping t' at reversal", t_flip, 'eV', '.4f')
show('t2g splitting at reversal, numerical', D_flip * 1e3, 'meV', '.3f')
show('t2g splitting at reversal, formula', D_flip_formula*1e3, 'meV', '.3f')
show('Rough t2g splitting for spin-orbit case', D_t2g, 'eV', '.2f')
show('Rough spin-orbit coupling zeta', zeta, 'eV', '.2f')
show('Hopping-orbital weight w', weight, '(dimensionless)', '.4f')
show('Spin-orbit gap without Hund', soc_gap_no_hund*PER_CM, 'cm^-1', '.2f')
show('Spin-orbit mean gap with Hund', soc_gap * PER_CM, 'cm^-1', '.2f')
show('Triplet splitting with Hund', soc_split * PER_CM, 'cm^-1', '.3f')
print('ALL CHECKS PASSED')
```

Printed output:

```
Hopping t: 0.050 eV
On-site repulsion U: 3.00 eV
Conversion of 1 eV: 8065.544 cm^-1
Square root sqrt(U^2+16t^2): 3.0066593 eV
Singlet energy: -3.3296 meV
Triplet energy: 0.0000 meV
Upper even singlet energy: 3.003330 eV
Exact model gap: 3.3296 meV
Exact model gap: 26.855 cm^-1
Approximate gap 4t^2/U: 3.3333 meV
Approximate gap 4t^2/U: 26.885 cm^-1
Excess of approximation: 0.111 %
Ionic weight of singlet: 0.1107 %
Gap for t = 0.04 eV: 17.19 cm^-1
Gap for t = 0.06 eV: 38.65 cm^-1
Rough source temperature: 370 K
Thermal energy kT: 257.2 cm^-1
Triplet fraction: 72.99 %
Rough intersite repulsion V: 0.50 eV
Gap with V: 32.21 cm^-1
Direct exchange K at reversal: 1.6648 meV
Rough Hund coupling J: 0.40 eV
Rough upper-orbital height D: 2.50 eV
Rough cross hopping t': 0.10 eV
Gap with cross hopping: 21.20 cm^-1
Cross hopping t' at reversal: 0.2157 eV
t2g splitting at reversal, numerical: 2.101 meV
t2g splitting at reversal, formula: 2.114 meV
Rough t2g splitting for spin-orbit case: 0.30 eV
Rough spin-orbit coupling zeta: 0.10 eV
Hopping-orbital weight w: 0.9636 (dimensionless)
Spin-orbit gap without Hund: 24.94 cm^-1
Spin-orbit mean gap with Hund: 25.76 cm^-1
Triplet splitting with Hund: 0.087 cm^-1
ALL CHECKS PASSED
```
